# Decay length of a midgap defect state in a massive Dirac model: verification in Python

```python
"""
Result under test: a state of a round defect, at energy E in the gap of
H = v (kx sx + ky sy) + D sz has a tail exp(-r/L)/sqrt(r), with
L = v / sqrt(D^2 - E^2), so that L = v/D at midgap (E = 0).
D: half-gap (eV); v: hbar times band velocity (eV angstrom);
kappa = 1/L (1/angstrom); U0, R: depth and radius of a disc-shaped well.
The radial spinor is (a(r), i exp(i phi) b(r)).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0, j1, k0, k1, jn_zeros

D = 0.83
v = 3.51
R = 2.0
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]], complex)
sz = np.diag([1.0, -1.0]).astype(complex)


def kappa_formula(E, half_gap=D, velocity=v):
    return np.sqrt(half_gap**2 - E**2) / velocity


def kappa_matrix(E, upper=D, lower=-D, ky=0.0):
    """Decay rate along x from the eigenvalues kx of the wave equation."""
    rest = E * np.eye(2) - np.diag([upper, lower]) - v * ky * sy
    return np.min(np.abs(np.linalg.eigvals(sx @ rest / v).imag))


# Complex wavenumbers: matrix eigenvalues against the derived rate
for E in (-0.6, 0.0, 0.3, 0.7):
    for ky in (0.0, 0.1, 0.3):
        expected = np.hypot(kappa_formula(E), ky)
        assert abs(kappa_matrix(E, ky=ky) - expected) < 1e-10

kappa = kappa_formula(0.0)
L = 1 / kappa
assert abs(L - 4.2) < 0.05


def well_depth(E):
    """Depth that binds a state at E, from matching Bessel functions."""
    kap = kappa_formula(E)

    def mismatch(U0):
        q = np.sqrt((E + U0)**2 - D**2) / v
        inside = q * v * j1(q * R) * k0(kap * R) * (D + E)
        outside = v * kap * k1(kap * R) * j0(q * R) * (D + E + U0)
        return inside - outside

    top = np.sqrt((jn_zeros(0, 1)[0] * v / R)**2 + D**2) - E
    return brentq(mismatch, D - E + 1e-3, top)


def radial_state(U0, E_guess, h=0.01, r_max=80.0):
    """Diagonalize the radial Dirac operator on a staggered grid."""
    n = int(round(r_max / h))
    ra = (np.arange(n) + 0.5) * h
    rb = (np.arange(n) + 1.0) * h

    def potential(r):
        edge = np.abs(r - R) < 1e-8
        return -U0 * np.where(edge, 0.5, (r < R).astype(float))

    diagonal = np.empty(2 * n)
    diagonal[0::2] = D + potential(ra)
    diagonal[1::2] = -D + potential(rb)
    off = np.empty(2 * n - 1)
    off[0::2] = v * np.sqrt(rb / ra) / h
    off[1::2] = -v * np.sqrt(rb[:-1] / ra[1:]) / h
    energies, vectors = eigh_tridiagonal(
        diagonal, off, select='v',
        select_range=(E_guess - 0.1, E_guess + 0.1))
    assert len(energies) > 0
    best = np.argmin(np.abs(energies - E_guess))
    vec = vectors[:, best]
    return energies[best], ra, rb, vec[0::2], vec[1::2]


# Bound states by diagonalization against matching, spinor and tail
i1, i2 = 2500, 3500
for E in (-0.4, 0.4, 0.0):
    U0 = well_depth(E)
    E_num, ra, rb, A, B = radial_state(U0, E)
    assert abs(E_num - E) < 1e-3
    kap = kappa_formula(E)
    i = 1000
    ratio_num = (B[i] / np.sqrt(rb[i])) / (A[i] / np.sqrt(ra[i]))
    ratio_formula = (v * kap / (D + E) * k1(kap * rb[i])
                     / k0(kap * ra[i]))
    assert abs(ratio_num / ratio_formula - 1) < 5e-3
    weight = A**2 + B**2
    r1, r2 = ra[i1], ra[i2]
    slope = 0.5 * np.log(weight[i1] / weight[i2]) / (r2 - r1)
    assert abs(slope / kap - 1) < 0.01

# The last state of the loop is the midgap state
L_tail = 1 / slope
raw_slope = slope + 0.5 * np.log(r2 / r1) / (r2 - r1)
L_raw = 1 / raw_slope
assert L_raw < L_tail
outside_share = weight[rb > R + 1e-8].sum() / weight.sum()

# Band-edge mass by finite differences, then the one-band estimate
hbar2_over_m0 = const.hbar**2 / const.m_e / const.e * 1e20
dk = 1e-3
edge_energies = [np.linalg.eigvalsh(v * k * sx + D * sz)[1]
                 for k in (-dk, 0.0, dk)]
curvature = (edge_energies[0] - 2 * edge_energies[1]
             + edge_energies[2]) / dk**2
mass = hbar2_over_m0 / curvature
L_parabolic = np.sqrt(hbar2_over_m0 / (2 * mass * D))
assert abs(L_parabolic * np.sqrt(2) / L - 1) < 1e-4

# Level displaced from midgap
E_shift = 0.30
L_shift = 1 / kappa_matrix(E_shift)
assert L_shift > L

# Spin splitting of the valence edge, conduction edge held fixed
splitting = 0.15
L_spin = [1 / kappa_matrix(0.0, D, -D + s * splitting / 2)
          for s in (1, -1)]

# Quadratic band terms alpha k^2 + beta k^2 sz
quad = hbar2_over_m0 / 4


def length_with_curvature(alpha, beta):
    def condition(kap):
        return ((D - beta * kap**2)**2 - (v * kap)**2
                - (alpha * kap**2)**2)
    kap = brentq(condition, 0.1, 0.4)
    k = 1j * kap
    H = v * k * sx + (D + beta * k**2) * sz + alpha * k**2 * np.eye(2)
    assert abs(np.linalg.det(H)) < 1e-9
    return 1 / kap


L_beta_plus = length_with_curvature(0.0, quad)
L_beta_minus = length_with_curvature(0.0, -quad)
L_alpha = length_with_curvature(quad, 0.0)


# Gapped honeycomb lattice with the same half-gap and velocity
def lattice_length(a):
    t = 2 * v / (np.sqrt(3) * a)
    kx = 2 / a * np.arccos(-0.5 + 0.5j * D / t)
    bonds_x = np.array([0.0, a / 2, -a / 2])
    f_plus = np.exp(1j * kx * bonds_x).sum()
    f_minus = np.exp(-1j * kx * bonds_x).sum()
    H = np.array([[D, t * f_plus], [t * f_minus, -D]])
    assert abs(np.linalg.det(H)) < 1e-6
    return 1 / abs(kx.imag), t


a_lat = 3.2
L_lattice, hopping = lattice_length(a_lat)
assert abs(lattice_length(a_lat / 50)[0] / L - 1) < 1e-3

# Thermal gap narrowing and a larger quasiparticle gap
narrowing = 0.06
L_warm = 1 / kappa_formula(0.0, D - narrowing / 2)
gap_qp = 2.4
L_qp_v = 1 / kappa_formula(0.0, gap_qp / 2)
v_qp = v * np.sqrt(gap_qp / (2 * D))
L_qp_m = 1 / kappa_formula(0.0, gap_qp / 2, v_qp)

print(f"half-gap D = {D:.2f} eV")
print(f"full gap 2D = {2 * D:.2f} eV")
print(f"velocity parameter v = {v:.2f} eV angstrom")
print(f"midgap decay rate kappa = {kappa:.4f} 1/angstrom")
print(f"midgap amplitude length L = {L:.3f} angstrom")
print(f"midgap amplitude length L = {L / 10:.4f} nm")
print(f"density length L/2 = {L / 2:.3f} angstrom")
print(f"wrong length from full gap = {v / (2 * D):.3f} angstrom")
print(f"band-edge mass = {mass:.3f} m0")
print(f"one-band parabolic length = {L_parabolic:.3f} angstrom")
print("-- disc-shaped well, midgap state --")
print(f"well radius R = {R:.1f} angstrom")
print(f"well depth U0 from matching = {U0:.4f} eV")
print(f"level from diagonalization = {1000 * E_num:.3f} meV")
print(f"tail window = {r1:.1f} to {r2:.1f} angstrom")
print(f"tail length, sqrt(r) removed = {L_tail:.3f} angstrom")
print(f"tail length, sqrt(r) ignored = {L_raw:.3f} angstrom")
print(f"probability outside well = {100 * outside_share:.1f} %")
print("-- neglected effects, rough inputs --")
print(f"level displacement = {E_shift:.2f} eV")
print(f"L for displaced level = {L_shift:.3f} angstrom")
print(f"valence spin splitting = {splitting:.2f} eV")
print(f"L, valence edge raised = {L_spin[0]:.3f} angstrom")
print(f"L, valence edge lowered = {L_spin[1]:.3f} angstrom")
print(f"hbar^2/(4 m0) = {quad:.3f} eV angstrom^2")
print(f"L, mass term +k^2 = {L_beta_plus:.3f} angstrom")
print(f"L, mass term -k^2 = {L_beta_minus:.3f} angstrom")
print(f"L, scalar k^2 term = {L_alpha:.3f} angstrom")
print(f"lattice constant = {a_lat:.1f} angstrom")
print(f"kappa times lattice constant = {kappa * a_lat:.3f}")
print(f"honeycomb hopping = {hopping:.3f} eV")
print(f"L on honeycomb along x = {L_lattice:.3f} angstrom")
print(f"gap narrowing up to 300 K = {narrowing:.2f} eV")
print(f"L with narrowed gap = {L_warm:.3f} angstrom")
print(f"quasiparticle gap = {gap_qp:.1f} eV")
print(f"L, that gap, v fixed = {L_qp_v:.3f} angstrom")
print(f"L, that gap, mass fixed = {L_qp_m:.3f} angstrom")
print("OK")
```

It prints:

```
half-gap D = 0.83 eV
full gap 2D = 1.66 eV
velocity parameter v = 3.51 eV angstrom
midgap decay rate kappa = 0.2365 1/angstrom
midgap amplitude length L = 4.229 angstrom
midgap amplitude length L = 0.4229 nm
density length L/2 = 2.114 angstrom
wrong length from full gap = 2.114 angstrom
band-edge mass = 0.513 m0
one-band parabolic length = 2.990 angstrom
-- disc-shaped well, midgap state --
well radius R = 2.0 angstrom
well depth U0 from matching = 3.5328 eV
level from diagonalization = -0.009 meV
tail window = 25.0 to 35.0 angstrom
tail length, sqrt(r) removed = 4.218 angstrom
tail length, sqrt(r) ignored = 3.939 angstrom
probability outside well = 46.4 %
-- neglected effects, rough inputs --
level displacement = 0.30 eV
L for displaced level = 4.536 angstrom
valence spin splitting = 0.15 eV
L, valence edge raised = 4.434 angstrom
L, valence edge lowered = 4.050 angstrom
hbar^2/(4 m0) = 1.905 eV angstrom^2
L, mass term +k^2 = 4.716 angstrom
L, mass term -k^2 = 3.590 angstrom
L, scalar k^2 term = 4.263 angstrom
lattice constant = 3.2 angstrom
kappa times lattice constant = 0.757
honeycomb hopping = 1.267 eV
L on honeycomb along x = 4.409 angstrom
gap narrowing up to 300 K = 0.06 eV
L with narrowed gap = 4.388 angstrom
quasiparticle gap = 2.4 eV
L, that gap, v fixed = 2.925 angstrom
L, that gap, mass fixed = 3.517 angstrom
OK
```
